# Why the Exact Shifted Inverse Stalls Davidson Iteration

Change a Hamiltonian $H$ to $aH+b$, with $a>0$. Its eigenvectors stay the same, so a sensible correction to an approximate eigenvector must stay the same too. With a normalized vector $u$ of energy $\theta=u^THu$, the shift $b$ cancels in $H-\theta$, and each factor of $H-\theta$ brings one factor of $a$. The residual

$$r=(H-\theta)u \tag{1}$$

carries one power of energy, and the shifted inverse carries minus one. Their product carries none: it is $u$ itself, which is nothing new. The inverse applied to $u$ would be a new vector, but it has the dimension of an inverse energy. If it is to be added to $-u$, it needs a coefficient that restores the dimension:

$$t=-u+\alpha\,(H-\theta)^{-1}u, \tag{2}$$

where $\alpha$ is an energy. Davidson's formula with an exact inverse has $\alpha=0$. The Jacobi-Davidson projection supplies a nonzero $\alpha$.

## The belief and its appeal

Let $H$ be real and symmetric, with orthonormal eigenvectors $x_k$ and eigenvalues $\lambda_1<\lambda_2\le\dots$; the lowest is wanted. Davidson's method keeps a search space $V$, diagonalizes $H$ within it, and takes the lowest resulting vector $u$. This choice makes $r$ orthogonal to all of $V$. If $r\neq0$, the space is enlarged by

$$t=-M^{-1}r,\qquad M\approx H-\theta. \tag{3}$$

The usual cheap choice is $M=D-\theta$, where $D$ is the diagonal of $H$. The belief is that a closer approximation $M$ must give a better correction, and the exact inverse the best.

The argument for it sounds like Newton's method. We want $(H-\theta)(u+t)=0$, hence $(H-\theta)t=-r$, and a better solution of this equation ought to give a better $t$. The flaw is that, with $\theta$ frozen and $H-\theta$ invertible, the equation for $u+t$ has only the zero solution. Solving it accurately yields

$$t=-(H-\theta)^{-1}(H-\theta)u=-u. \tag{4}$$

This vector is already in $V$. After orthogonalization nothing remains, and the iteration stops with $r\neq0$.

A diagonal $H$ shows this without any costly solver. Then $D-\theta$ is the exact shifted matrix, and the standard diagonal correction returns $-u$ at once.

## What the error of the inverse does

Write $M=H-\theta+E$, with $M$ invertible. Then $r=(M-E)u$, and

$$t=-M^{-1}(M-E)u=-u+M^{-1}Eu. \tag{5}$$

Since $-u$ is in $V$, all new information comes from $M^{-1}Eu$. The error of the preconditioner supplies the search direction. Normalization removes its length, so the size of $E$ alone cannot tell us whether the direction is good.

**A helpful error.** Shift the matrix by $\sigma\neq\theta$, so that $M=H-\sigma$ and $E=\theta-\sigma$ times the identity. Equation (5) becomes

$$t=-u+(\theta-\sigma)(H-\sigma)^{-1}u. \tag{6}$$

The new part is inverse iteration, which favours eigenvectors with energies near $\sigma$. Other small errors may help too. If $E$ is small compared with every $|\lambda_k-\theta|$, then to leading order

$$M^{-1}Eu\approx\sum_k\frac{x_k^TEu}{\lambda_k-\theta}\,x_k. \tag{7}$$

When $\theta$ is close to $\lambda_1$, the first denominator is small and the wanted vector is amplified, provided that $x_1^TEu$ is not itself too small.

**A useless error.** Let $E=\epsilon xx^T$, where $x$ is an unwanted eigenvector of energy $\lambda_x$ and $x^Tu\neq0$. Because $Mx=(\lambda_x-\theta+\epsilon)x$,

$$M^{-1}Eu=\frac{\epsilon\,(x^Tu)}{\lambda_x-\theta+\epsilon}\,x. \tag{8}$$

However small $\epsilon$ is, as long as it is not zero, the direction is $x$. Start with $V$ containing $u$ alone. The enlarged space is spanned by $x$ and $u-x(x^Tu)$. Since $x$ is an eigenvector, $H$ does not couple these two, so the lower Ritz vector is the normalized second one when its energy lies below $\lambda_x$. It is orthogonal to $x$. Hence $Eu=0$ at the next step, and equation (5) gives $t=-u$: the method stalls although $M$ was never the exact shifted matrix.

## What the projection changes

Any change of $u$ along $u$ only alters its length. Jacobi-Davidson therefore asks for a correction orthogonal to $u$, and requires the equation to hold only in that complement. With $P=1-uu^T$,

$$P(H-\theta)P\,t=-r,\qquad u^Tt=0. \tag{9}$$

The right side is consistent, because $u^Tr=u^THu-\theta=0$. Since $Pt=t$, the equation says that $(H-\theta)t$ and $-r$ may differ only by a multiple of $u$:

$$(H-\theta)t=-r+\alpha u. \tag{10}$$

Applying the inverse gives equation (2). The condition $u^Tt=0$ then reads $-1+\alpha\,u^T(H-\theta)^{-1}u=0$, so

$$\alpha=\frac{1}{u^T(H-\theta)^{-1}u}. \tag{11}$$

Thus $u+t=\alpha(H-\theta)^{-1}u$, the direction of Rayleigh-quotient iteration. For an approximate $M$, the same steps start from $Mt=-r+\eta u$ and give

$$t=-M^{-1}r+\eta M^{-1}u,\qquad
\eta=\frac{u^TM^{-1}r}{u^TM^{-1}u}, \tag{12}$$

provided the denominator is not zero.

**When the equation can be solved.** Let $v$ be a unit vector orthogonal to $u$, and define $p_k=(x_k^Tu)^2+(x_k^Tv)^2$. This is the squared length of $x_k$ projected on the plane of $u$ and $v$, so $0\le p_k\le1$; also $\sum_kp_k=2$. Therefore

$$\theta+v^THv=\sum_k\lambda_kp_k\ge\lambda_1+\lambda_2, \tag{13}$$

because the smallest sum puts full weight on the two lowest levels. With $e=\theta-\lambda_1$ and $g=\lambda_2-\lambda_1$,

$$v^T(H-\theta)v\ge\lambda_1+\lambda_2-2\theta=g-2e. \tag{14}$$

For $e<g/2$ the projected matrix is positive definite in the complement of $u$, and equation (9) has one solution. The denominator in (11) is then nonzero. If it vanished, $y=(H-\theta)^{-1}u$ would be a nonzero vector orthogonal to $u$ with $y^T(H-\theta)y=y^Tu=0$, contradicting (14).

The solution also enlarges a search space of any dimension. Suppose $t$ were in $V$. Multiplying (10) by $t^T$ would give $t^T(H-\theta)t=-t^Tr+\alpha t^Tu=0$, since $r$ is orthogonal to $V$. Positive definiteness would force $t=0$, and (9) would force $r=0$, contrary to assumption.

As $e\to0$, the eigenvalue $\lambda_1-\theta=-e$ of the unprojected matrix goes to zero, while the bound (14) tends to $g$. For a degenerate lowest level $g=0$, and this argument gives no protection. Nor does it cover excited states, for which the projected matrix is in general indefinite.

## How fast the exact projected step converges

Expand $u=\sum_kc_kx_k$. Its energy error is

$$e=\sum_{k\ge2}c_k^2(\lambda_k-\lambda_1). \tag{15}$$

Up to a common factor, $u+t$ has coefficients $d_k=c_k/(\lambda_k-\theta)$. Since $\lambda_1-\theta=-e$, we have $d_1^2=c_1^2/e^2$. Its energy error is therefore

$$e'=\frac{\sum_{k\ge2}d_k^2(\lambda_k-\lambda_1)}{\sum_kd_k^2}
\le\frac{e^2}{c_1^2}\sum_{k\ge2}
\frac{c_k^2(\lambda_k-\lambda_1)}{(\lambda_k-\theta)^2}, \tag{16}$$

where the denominator was reduced to $d_1^2$. For $e<g$ and $k\ge2$, $\lambda_k-\theta\ge g-e$, so the last sum is at most $e/(g-e)^2$. Equation (15) also gives $e\ge g(1-c_1^2)$, or $c_1^2\ge(g-e)/g$. Together,

$$e'\le\frac{g\,e^3}{(g-e)^3}. \tag{17}$$

The lowest Ritz energy in a space containing both $u$ and $t$ cannot be higher than that of $u+t$, so the bound holds for the subspace method as well.

## A small matrix that separates the cases

Take an electron in a silicon sheet of width $L=5$ nm between hard walls, with potential energy $qFz$, where $q$ is the elementary charge, $F=0.5$ MV/cm $=0.05$ V/nm, and $m=0.9$ electron masses. This is the rough mass across a sheet with (001) faces, for the two valleys along its normal; other faces need other masses. The model treats one valley. In an atomistic description the two valleys form a nearly degenerate pair, $g$ is then their splitting, several meV or less, and the condition $e<g/2$ is much harder to meet than in the example below. In the basis $\sqrt{2/L}\sin(n\pi z/L)$ the kinetic energy is diagonal, $\hbar^2\pi^2n^2/(2mL^2)$. For the position, the product of sines is half a difference of cosines, and for integer $j\neq0$ integration by parts gives $\int_0^Lz\cos(j\pi z/L)\,dz=L^2[(-1)^j-1]/(j\pi)^2$. Hence $z_{nn}=L/2$, and for $n\neq l$

$$z_{nl}=-\frac{2L}{\pi^2}\left[\frac1{(n-l)^2}-\frac1{(n+l)^2}\right]
=-\frac{8L\,nl}{\pi^2(n^2-l^2)^2} \tag{18}$$

if $n-l$ is odd, and zero if it is even. Like a plane-wave Kohn-Sham matrix, this one has a diagonal that grows with kinetic energy; it is nevertheless an effective-mass model, not a first-principles calculation.

Forty functions give $\lambda_1=110.613$ meV and $\lambda_2=195.263$ meV, so $g=84.650$ meV. Solving the same differential equation with Airy functions that vanish at both walls gives the same ground energy to the eight decimals printed in eV.

Every run starts from the lowest state of the first two sines, with $\theta=115.242$ meV and $e=115.242-110.613=4.629$ meV. The matrix, the start and the stopping residual, $10^{-9}$ eV, are held fixed. The preconditioner is varied as $M_s=D-\theta+s(H-D)$, from diagonal at $s=0$ to exact at $s=1$. The counts are vectors added:

| $s$ | new fraction of first $t$ | plain | projected |
|---|---:|---:|---:|
| 0 | 1.00 | 8 | 8 |
| 0.9 | 0.183 | 5 | 5 |
| 0.9999 | $1.64\times10^{-4}$ | 3 | 3 |
| 1 | rounding noise | stalls at 0 | 2 |

The table gives the belief its due. Along this path and from this start a more exact inverse does help, from 8 vectors to 3, until the endpoint, where the plain method fails. The start matters: if $u$ is the first sine alone, then $(D-\theta)u=0$ and $M_su=sr$, so $t=-u/s$ and the plain method stalls at once for every $s>0$ with $M_s$ invertible. Here $E=-(1-s)(H-D)$, so near $s=1$ the new part shrinks in proportion to $1-s$ while its direction approaches a limit. Reducing $1-s$ from $10^{-4}$ to $10^{-6}$ shrinks the new part by 100.11, close to the expected 100.

The rank-one error shows that closeness is not the criterion. With $x$ the fifth eigenvector and $\epsilon=1$ meV, the error of $M$ has norm 1 meV, against 119.61 meV for the diagonal preconditioner (a norm that grows toward $qFL/2=125$ meV as functions are added). It is about 120 times smaller, yet the run stalls after one added vector with an energy error of 4.611 meV. That vector removed only $4.629-4.611=0.018$ meV, or 0.4% of the initial error. The cruder diagonal preconditioner converges. Raising $\epsilon$ to 100 meV leaves the stalled energy unchanged to the printed digits, as (8) predicts. By contrast, a shift kept 10 meV below the current $\theta$ converges after 4 vectors.

Finite precision can hide the failure. For the exact inverse, $|t+u|$ is $3.7\times10^{-15}$ in double precision and $4.1\times10^{-61}$ with 60 digits, so the remainder is rounding noise. If the double-precision noise is normalized and kept, this run converges after 3 vectors. Equation (7) suggests why: rounding acts as a small $E$, and the near-singular inverse amplifies $x_1$. That explanation was not tested separately, and the count depends on the machine.

With projection, the exact solve has $\alpha=-4.822$ meV and $|t|=0.209$, a correction of substantial length. The lowest projected eigenvalue is 78.017 meV, above the bound $84.650-2(4.629)=75.392$ meV. The cubic bound for the first step is

$$\frac{84.650\,(4.629)^3}{(84.650-4.629)^3}\ \text{meV}
\approx0.0164\ \text{meV}, \tag{19}$$

and the actual error is 0.00884 meV, or 0.54 of it. Repeating $u\to u+t$ in 60-digit arithmetic brings the error to $7.9\times10^{-14}$ eV and then $6.6\times10^{-38}$ eV. These digits test the algebra; they have no meaning for a device.

## The silicon sheet beside a real one

A thickness of 5 nm and a field of 0.5 MV/cm are rough values for thin silicon channels, but the uniform field describes a sheet biased across its thickness. In a gate-all-around transistor the gate acts equally on both faces, and by symmetry the field vanishes at mid-sheet. It does not vanish elsewhere, so the levels of such a sheet must be computed from its own potential. How much the field matters in the present model can be estimated. The mean field energy here is $0.05\times1.473$ eV $=74$ meV, so the kinetic part is about 37 meV. With no field the ground energy is $\hbar^2\pi^2/(2mL^2)=16.7$ meV and the gap is three times that, 50 meV, against 85 meV here. Measured from the potential at mid-sheet, the biased level is $110.6-125=-14.4$ meV, so the field lowers it by 31 meV.

Within the biased model, an oxide barrier of 3 eV with mass 0.5 lowers the level by 4.5 meV. Rough nonparabolicity of 0.5 per eV lowers it by 1.2 meV, and a channel charge of $10^{12}$ cm$^{-2}$ at fixed surface field by 5.5 meV, both to first order. Together these are 11 meV, about 10% of the level measured from the potential at $z=0$. The list is not complete: the dielectric image term is left out, and unscreened, with thick SiO$_2$ on both faces, it would raise the level by roughly 20 meV; nearby gates, other dielectrics and screening change its size and can change its sign. At $10^{13}$ cm$^{-2}$ the charge's own field would be about 1.5 MV/cm, three times the assumed field, and the potential would have to be found self-consistently.

At 300 K, $k_BT$ is 26 meV, and the Boltzmann factor of the second level is 0.04. Valleys with a mass of 0.2 start 81 meV above the ground level between hard walls; the oxide barrier above lowers the light level far more than the heavy one and reduces this offset to about 60 meV. They belong in a calculation of occupation. The drop across the sheet, 0.25 eV, is well below the rough band gap of 1.1 eV, so the bands do not overlap across the thickness; source-drain fields are outside the model. The oxide barrier, the nonparabolicity and the channel charge change the Hamiltonian matrix. They do not affect the cancellation (4), which holds for any invertible $H-\theta$.

## What to ask of a preconditioner

The useful question is what $M^{-1}Eu$ contributes outside the current space, not how small $E$ is. If the correction equation is to be solved accurately for a nondegenerate lowest state, it should first be projected; with $e<g/2$ the exact solution is then guaranteed to enlarge the space. Whether accuracy pays is a separate matter. The drop from 8 added vectors to 2 counts outer steps, and each exact inner solve costs far more than a division by a diagonal. The numerical output below gives the remaining values.

## Calculated quantities

```
Sheet width: 5.0 nm; sine functions: 40
Surface field: 0.50 MV/cm; mass: 0.90 m_e
Ground energy, matrix: 0.11061287 eV
Ground energy, Airy condition: 0.11061287 eV
Second energy: 0.195263 eV; gap: 84.650 meV
Mean distance from wall: 1.473 nm
Start coefficients: -0.86209, -0.50675
Start energy: 0.115242 eV; its error: 4.6291 meV
Start residual norm: 24.980 meV
Residual norm for convergence: 1e-9 eV
Exact inverse, |t+u|, double precision: 3.7e-15
Exact inverse, |t+u|, 60 digits: 4.1e-61
Exact inverse, noise rejected: stalled, 0 vectors added
Exact inverse, noise kept (machine dependent): converged, 3 added
Quality s (0 diagonal, 1 exact) | new fraction of t | plain | projected
  s=0.0000 | 1.00e+00 | converged, 8 added | converged, 8 added
  s=0.9000 | 1.83e-01 | converged, 5 added | converged, 5 added
  s=0.9999 | 1.64e-04 | converged, 3 added | converged, 3 added
  s=1.0000 | 8.47e-16 | stalled, 0 added | converged, 2 added
New part, ratio for 1-s = 1e-4 and 1e-6: 100.11
Shift displaced by 10 meV: converged, 4 added
Error norm of diagonal preconditioner: 119.61 meV
Rank-one error 100 meV: stalled, 1 added, energy error 4.6111 meV
Rank-one error 1 meV: stalled, 1 added, energy error 4.6111 meV
Projected exact solve: alpha = -4.8220 meV, |t| = 0.20897
Lowest eigenvalue of H-theta: -4.6291 meV
Lowest eigenvalue after projection: 78.017 meV; bound 75.392 meV
Energy error of u after 0 projected solves: 0.004629 eV
Energy error of u after 1 projected solves: 8.836e-6 eV
Energy error of u after 2 projected solves: 7.921e-14 eV
Energy error of u after 3 projected solves: 6.574e-38 eV
Error divided by cubic bound: 0.5392, 0.8223, 0.9481
Oxide barrier 3.0 eV, mass 0.5 m_e: shift -4.49 meV
Wall-displacement estimate of that shift: -4.52 meV
Nonparabolicity 0.5 /eV: shift -1.22 meV
Channel charge 1e+12 cm^-2, permittivity 12: field 0.151 MV/cm
First-order shift from channel charge: -5.54 meV
Light-mass ladder (0.2 m_e), ground energy: 0.19139 eV
Thermal energy at 300 K: 25.85 meV; exp(-gap/kT) = 0.0378
Potential drop over sheet: 0.250 eV; rough band gap: 1.1 eV
```
